**Band pairing and one-layer unfolding from a screw axis**

For spinless electrons, the screw $S:(x,y,z)\to(-x,-y,z+c/2)$ and time reversal $T$ pair all levels on the plane $k_z=\pi/c$, while the screw alone unfolds the $\Gamma$–A bands to the period $2\pi/d$, with $d=c/2$. The program diagonalizes plane-wave Hamiltonians of model crystals and asserts that $(TS)^2=-1$ on the face and that the lowest six pairs at A are degenerate to within $10^{-8}$ eV. Breaking the screw splits A by up to 0.97 eV among these pairs. Breaking $T$ in a crystal without the layer mirror splits A by up to 1.66 eV, and a crossing of the lowest partner branches is found at $k_z=0.865\,\pi/c$. A full 2H arrangement with $T$ broken but its mirror kept stays paired at A. One band, followed by wavefunction overlap alone, reaches its partner after $2\pi/c$ and returns to its starting energy after $4\pi/c$. For layer chains with hopping $t$, the program also asserts the film levels for $N=1$ to 8 layers and the gap at A when the screw is broken. The remaining output gives a channel-film example with rough parameters and rough estimates of the effects it neglects. The gate-field estimates use an unscreened field, so their level shifts and film drops do not describe a real film. When the holes' own screening is included self-consistently, the top of the six-layer film, measured from the mean layer energy, moves by about $-2$ meV at $10^{12}$ cm$^{-2}$ and $+8$ meV at $10^{13}$ cm$^{-2}$, and the drop across the film at the higher density is only about 0.27 V.

## Numerical check

```python
"""
Result under test: for spinless electrons, the screw S:(x,y,z)->(-x,-y,z+c/2)
and time reversal T pair all levels on the plane kz=pi/c (point A included).
On Gamma-A the screw unfolds the bands to the one-layer period 2*pi/d, d=c/2;
T makes the unfolded band E(q) even, which puts a crossing exactly at A.
Symbols: k = fractional wavevector (k3 in units of 2*pi/c, so A is k3=0.5),
t = hopping between adjacent layers, N = number of layers in a film.
Energies in eV, lengths in nm. The plane-wave crystals are model potentials.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/2m, eV nm^2
A_LAT, D_LAYER = 0.32, 0.62
C_LAT = 2 * D_LAYER
SIGMA, E_CUT = 0.06, 70.0
CELL = np.array([[A_LAT, 0, 0],
                 [-A_LAT / 2, A_LAT * np.sqrt(3) / 2, 0],
                 [0, 0, C_LAT]])
RECIP = 2 * np.pi * np.linalg.inv(CELL).T
ALL_G = np.array([(i, j, n) for i in range(-3, 4) for j in range(-3, 4)
                  for n in range(-14, 15)])


def add_screw_partners(atoms):
    """atoms: rows x, y, z, potential weight (eV), velocity weight (1/nm)."""
    atoms = np.array(atoms, float)
    partners = atoms.copy()
    partners[:, :2] *= -1
    partners[:, 2] += 0.5
    return np.vstack([atoms, partners])


def hamiltonian(atoms, k):
    k = np.array(k, float)
    mask = H2M * np.sum(((ALL_G + k) @ RECIP)**2, axis=1) < E_CUT
    g = ALL_G[mask]
    wave = (g + k) @ RECIP
    dg = g[:, None, :] - g[None, :, :]
    damping = np.exp(-SIGMA**2 * np.sum((dg @ RECIP)**2, axis=-1) / 2)
    phase = np.exp(-2j * np.pi * (dg @ atoms[:, :3].T))
    potential = damping * (phase @ atoms[:, 3])
    velocity_field = damping * (phase @ atoms[:, 4])
    np.fill_diagonal(velocity_field, 0)          # no uniform part
    kz = wave[:, 2]
    h = np.diag(H2M * np.sum(wave**2, axis=1)) + potential
    h = h + H2M * velocity_field * (kz[:, None] + kz[None, :])
    return h, g, mask


def pair_splitting(atoms, k, pairs=6):
    e = np.linalg.eigvalsh(hamiltonian(atoms, k)[0])[:2 * pairs]
    return np.max(e[1::2] - e[::2])


def screw_matrix(g):
    """Screw on Gamma-A divided by exp(-i kz c/2); eigenvalues are +1, -1."""
    where = {tuple(v): i for i, v in enumerate(g)}
    p = np.zeros((len(g), len(g)))
    for col, (i, j, n) in enumerate(g):
        p[where[(-i, -j, n)], col] = (-1.0)**n
    return p


def lowest_with_label(atoms, k3, label=1):
    h, g, _ = hamiltonian(atoms, (0, 0, k3))
    p = screw_matrix(g)
    assert np.max(np.abs(h @ p - p @ h)) < 1e-9
    values, vectors = np.linalg.eigh(p)
    sub = vectors[:, values * label > 0]
    return np.linalg.eigvalsh(sub.T @ h @ sub)[0]


def layer_harmonics(atoms, samples=16):
    k3 = 2 * np.arange(samples) / samples
    e = np.array([lowest_with_label(atoms, x) for x in k3])
    return [np.mean(e * np.exp(-1j * np.pi * m * k3)) for m in range(4)]


def time_reversal_violation(atoms):
    h = hamiltonian(atoms, (0, 0, 0))[0]
    return np.max(np.abs(h[::-1, ::-1] - h.conj()))


# ---- crystals ----------------------------------------------------------
low = add_screw_partners([(0.10, 0.27, 0.08, -0.9, 0),
                          (0.45, 0.80, 0.21, -0.6, 0),
                          (0.70, 0.35, 0.33, -0.8, 0)])
low_no_screw = low.copy()
low_no_screw[0, 2] += 0.03
low_no_t = low.copy()
low_no_t[:, 4] = [0.3, 0.1, 0.2, 0.3, 0.1, 0.2]
U_X = 0.129
full_2h = add_screw_partners([(1/3, 2/3, 0.25, -0.8, 0),
                              (2/3, 1/3, 0.25 + U_X, -0.8, 0),
                              (2/3, 1/3, 0.25 - U_X, -0.8, 0)])
full_2h_no_t = full_2h.copy()
full_2h_no_t[:, 4] = [0, 0.3, -0.3, 0, 0.3, -0.3]   # keeps the layer mirror

# ---- antiunitary operator T*S on the face kz=pi/c ------------------------
k_face = (0.13, 0.21, 0.5)
h_face, g_face, _ = hamiltonian(low, k_face)
lookup = {tuple(v): i for i, v in enumerate(g_face)}
theta = np.zeros_like(h_face)
for column, (i, j, n) in enumerate(g_face):
    theta[lookup[(i, j, -n - 1)], column] = np.exp(1j * np.pi * (n + 0.5))
theta_square = theta @ theta.conj()
assert np.allclose(theta_square, -np.eye(len(theta)), atol=1e-10)
assert np.max(np.abs(theta @ h_face.conj() - h_face @ theta)) < 1e-9

# ---- pairing and its causes ---------------------------------------------
POINT_A = (0, 0, 0.5)
split_a = pair_splitting(low, POINT_A)
split_face = pair_splitting(low, k_face)
split_inside = pair_splitting(low, (0.13, 0.21, 0.3))
split_no_screw = pair_splitting(low_no_screw, POINT_A)
split_no_t = pair_splitting(low_no_t, POINT_A)
split_2h = pair_splitting(full_2h, POINT_A)
split_2h_no_t = pair_splitting(full_2h_no_t, POINT_A)
assert max(split_a, split_face, split_2h, split_2h_no_t) < 1e-8
assert min(split_inside, split_no_screw, split_no_t) > 1e-3
assert time_reversal_violation(low) < 1e-10
assert time_reversal_violation(full_2h) < 1e-10
assert time_reversal_violation(low_no_t) > 1e-2
assert time_reversal_violation(full_2h_no_t) > 1e-2


def label_difference(k3):
    return (lowest_with_label(low_no_t, k3, 1)
            - lowest_with_label(low_no_t, k3, -1))


crossing = brentq(label_difference, 0, 1, xtol=1e-11)
assert abs(label_difference(crossing)) < 1e-6
assert abs(crossing - 0.5) > 1e-3
harm_t = layer_harmonics(low)
harm_no_t = layer_harmonics(low_no_t)
assert max(abs(x.imag) for x in harm_t) < 1e-9
assert abs(harm_no_t[1].imag) > 1e-3 * abs(harm_no_t[1])

# ---- follow one band by overlap alone, without using the screw label -----
track_k = np.linspace(0, 2, 43)                 # grid avoids A itself
track_e, old, min_overlap = [], None, 1.0
for x in track_k:
    h, _, mask = hamiltonian(full_2h, (0, 0, x))
    e, v = np.linalg.eigh(h)
    wide = np.zeros((len(ALL_G), 12), complex)
    wide[mask] = v[:, :12]
    if old is None:
        pick = 0
    else:
        overlap = np.abs(old.conj() @ wide)
        pick = int(np.argmax(overlap))
        min_overlap = min(min_overlap, overlap[pick])
    old = wide[:, pick]
    track_e.append(e[pick])
gamma_levels = np.linalg.eigvalsh(hamiltonian(full_2h, (0, 0, 0))[0])
assert min_overlap > 0.8
assert track_e[21] - track_e[0] > 1e-3
assert abs(track_e[21] - lowest_with_label(full_2h, 0, -1)) < 1e-8
assert abs(track_e[42] - track_e[0]) < 1e-8
assert np.min(np.abs(gamma_levels - track_e[21])) < 1e-8
energy_a_2h = np.linalg.eigvalsh(hamiltonian(full_2h, POINT_A)[0])[0]
harm_2h = layer_harmonics(full_2h)


# ---- worked example: channel film, rough round parameters ----------------
T1 = -0.30


def film_levels(n_layers, hop=T1, hop2=0.0, surface=0.0, step=0.0):
    """Levels relative to the isolated-layer energy E0."""
    site = step * (np.arange(n_layers) - (n_layers - 1) / 2)
    site[0] += surface
    if n_layers > 1:
        site[-1] += surface
    h = np.diag(site)
    for distance, value in ((1, hop), (2, hop2)):
        if n_layers > distance:
            side = np.full(n_layers - distance, value)
            h += np.diag(side, distance) + np.diag(side, -distance)
    return np.linalg.eigvalsh(h)


for n_layers in range(1, 9):
    qd = np.arange(1, n_layers + 1) * np.pi / (n_layers + 1)
    assert np.allclose(film_levels(n_layers), np.sort(2 * T1 * np.cos(qd)),
                       atol=1e-12)

DELTA, HOP_A, HOP_B = 0.010, -0.315, -0.285
ring = np.diag(np.tile([DELTA, -DELTA], 20))
for site in range(40):
    nxt = (site + 1) % 40
    ring[site, nxt] = ring[nxt, site] = HOP_A if site % 2 == 0 else HOP_B
ring_e = np.linalg.eigvalsh(ring)
ring_gap = ring_e[20] - ring_e[19]
formula_gap = 2 * np.hypot(DELTA, HOP_A - HOP_B)
assert abs(ring_gap - formula_gap) < 1e-10


def unfolded(q):
    return 2 * T1 * np.cos(q * D_LAYER)


q_top = np.pi / D_LAYER
dq = 1e-3 * q_top
curvature = (unfolded(q_top + dq) - 2 * unfolded(q_top)
             + unfolded(q_top - dq)) / dq**2
mass_z = 2 * H2M / abs(curvature)
assert abs(mass_z / (H2M / (abs(T1) * D_LAYER**2)) - 1) < 1e-4

N_FILM, TEMP = 6, 300.0
base = film_levels(N_FILM)
spacing = base[-1] - base[-2]
thermal = const.k * TEMP / const.e
HOP2, SURFACE = 0.02, 0.05
EPS_R, MASS_XY, GAP = 6.0, 0.8, 1.2
EXPANSION, DECAY = 1e-5, 0.05
SOC, SOC_GAP, K_EDGE = 0.10, 1.5, 0.10
shift_hop2 = film_levels(N_FILM, hop2=HOP2)[-1] - base[-1]
shift_surface = film_levels(N_FILM, surface=SURFACE)[-1] - base[-1]
hot_hop = T1 * np.exp(-EXPANSION * TEMP * D_LAYER / DECAY)
shift_hot = film_levels(N_FILM, hop=hot_hop)[-1] - base[-1]

print("PLANE-WAVE SYMMETRY TESTS (largest splitting in 6 pairs)")
print(f"cell a, c = {A_LAT:.2f}, {C_LAT:.2f} nm; cutoff {E_CUT:.0f} eV")
print(f"Theta^2 on face: {theta_square[0, 0].real:.6f}")
print(f"screw+T, at A: {split_a:.1e} eV")
print(f"screw+T, general face point: {split_face:.1e} eV")
print(f"screw+T, kz=0.6 pi/c, same k_par: {split_inside:.4f} eV")
print(f"screw broken, T kept, at A: {split_no_screw:.4f} eV")
print(f"T broken, screw kept, at A: {split_no_t:.4f} eV")
print(f"  lowest crossing then at kz = {2 * crossing:.4f} pi/c")
print(f"  t1 with T: {harm_t[1].real:.5f} eV (real)")
print(f"  t1 without T: {harm_no_t[1].real:.5f} "
      f"{harm_no_t[1].imag:+.5f}i eV")
print(f"full 2H, T kept, at A: {split_2h:.1e} eV")
print(f"full 2H, T broken, mirror kept, at A: {split_2h_no_t:.1e} eV")
print("FULL 2H MODEL: LOWEST BAND FOLLOWED BY OVERLAP")
print(f"E(q=0) = {track_e[0]:.5f} eV")
print(f"E at A = {energy_a_2h:.5f} eV")
print(f"E(q=2pi/c) = {track_e[21]:.5f} eV")
print(f"E(q=4pi/c) = {track_e[42]:.5f} eV")
print(f"smallest step overlap = {min_overlap:.4f}")
print(f"t1, t2, t3 = {harm_2h[1].real:.5f}, {harm_2h[2].real:.5f}, "
      f"{harm_2h[3].real:.5f} eV")
print("CHANNEL FILM (rough inputs; energies relative to E0)")
print(f"d = {D_LAYER:.2f} nm, t = {T1:.2f} eV")
print(f"bulk Gamma: {unfolded(0):.3f} and {unfolded(q_top):.3f} eV")
print(f"bulk A (both branches): {abs(unfolded(q_top / 2)):.3f} eV")
print(f"q at top = {q_top:.3f} 1/nm; hole mass m_z = {mass_z:.3f} m_e")
for n_layers in (1, 2, 3, 4, 6, 8):
    top = film_levels(n_layers)[-1]
    print(f"N={n_layers}: top {top:.4f} eV; above K edge "
          f"{top - K_EDGE:+.4f} eV")
print(f"N=6 levels: {', '.join(f'{x:.4f}' for x in base)} eV")
print(f"N=6 top subband spacing = {1e3 * spacing:.1f} meV")
print(f"screw broken: delta {1e3 * DELTA:.0f} meV, tA {HOP_A:.3f}, "
      f"tB {HOP_B:.3f} eV")
print(f"  gap at A = {1e3 * ring_gap:.2f} meV")
print("NEGLECTED EFFECTS, N=6 (rough inputs)")
print(f"second-layer hop {1e3 * HOP2:.0f} meV: top {1e3 * shift_hop2:+.1f} meV")
print(f"surface shift {1e3 * SURFACE:.0f} meV: top "
      f"{1e3 * shift_surface:+.1f} meV")
print(f"eps_r = {EPS_R:.1f}, in-plane mass = {MASS_XY:.1f} m_e, "
      f"gap = {GAP:.1f} eV")
for density in (1e12, 1e13):                    # holes per cm^2
    field = const.e * density * 1e4 / (const.epsilon_0 * EPS_R)   # V/m
    step = field * D_LAYER * 1e-9
    shift = film_levels(N_FILM, step=step)[-1] - base[-1]
    fermi = 2 * np.pi * H2M * density * 1e-14 / MASS_XY
    print(f"p={density:.0e} cm^-2: F {field / 1e8:.3f} MV/cm, "
          f"step {1e3 * step:.1f} meV")
    print(f"  top {1e3 * shift:+.1f} meV, film drop "
          f"{step * (N_FILM - 1):.3f} V, E_F {1e3 * fermi:.1f} meV")
print(f"kT at {TEMP:.0f} K = {1e3 * thermal:.2f} meV")
print(f"expansion {EXPANSION:.0e}/K over {TEMP:.0f} K, decay {DECAY:.2f} nm: "
      f"top {1e3 * shift_hot:+.1f} meV")
print(f"spin-orbit {SOC:.2f} eV across {SOC_GAP:.1f} eV: "
      f"{1e3 * SOC**2 / SOC_GAP:.1f} meV")
print(f"K edge taken at {K_EDGE:.2f} eV above E0")
print("PASS")
```

Output:

```
PLANE-WAVE SYMMETRY TESTS (largest splitting in 6 pairs)
cell a, c = 0.32, 1.24 nm; cutoff 70 eV
Theta^2 on face: -1.000000
screw+T, at A: 1.5e-13 eV
screw+T, general face point: 1.8e-13 eV
screw+T, kz=0.6 pi/c, same k_par: 0.6308 eV
screw broken, T kept, at A: 0.9737 eV
T broken, screw kept, at A: 1.6613 eV
  lowest crossing then at kz = 0.8646 pi/c
  t1 with T: -0.08988 eV (real)
  t1 without T: -0.08438 -0.01876i eV
full 2H, T kept, at A: 1.4e-13 eV
full 2H, T broken, mirror kept, at A: 8.3e-14 eV
FULL 2H MODEL: LOWEST BAND FOLLOWED BY OVERLAP
E(q=0) = -6.41057 eV
E at A = -6.28539 eV
E(q=2pi/c) = -6.13447 eV
E(q=4pi/c) = -6.41057 eV
smallest step overlap = 0.9989
t1, t2, t3 = -0.06905, 0.00337, 0.00024 eV
CHANNEL FILM (rough inputs; energies relative to E0)
d = 0.62 nm, t = -0.30 eV
bulk Gamma: -0.600 and 0.600 eV
bulk A (both branches): 0.000 eV
q at top = 5.067 1/nm; hole mass m_z = 0.330 m_e
N=1: top 0.0000 eV; above K edge -0.1000 eV
N=2: top 0.3000 eV; above K edge +0.2000 eV
N=3: top 0.4243 eV; above K edge +0.3243 eV
N=4: top 0.4854 eV; above K edge +0.3854 eV
N=6: top 0.5406 eV; above K edge +0.4406 eV
N=8: top 0.5638 eV; above K edge +0.4638 eV
N=6 levels: -0.5406, -0.3741, -0.1335, 0.1335, 0.3741, 0.5406 eV
N=6 top subband spacing = 166.5 meV
screw broken: delta 10 meV, tA -0.315, tB -0.285 eV
  gap at A = 63.25 meV
NEGLECTED EFFECTS, N=6 (rough inputs)
second-layer hop 20 meV: top +27.2 meV
surface shift 50 meV: top +5.9 meV
eps_r = 6.0, in-plane mass = 0.8 m_e, gap = 1.2 eV
p=1e+12 cm^-2: F 0.302 MV/cm, step 18.7 meV
  top +3.3 meV, film drop 0.093 V, E_F 3.0 meV
p=1e+13 cm^-2: F 3.016 MV/cm, step 187.0 meV
  top +216.2 meV, film drop 0.935 V, E_F 29.9 meV
kT at 300 K = 25.85 meV
expansion 1e-05/K over 300 K, decay 0.05 nm: top -19.7 meV
spin-orbit 0.10 eV across 1.5 eV: 6.7 meV
K edge taken at 0.10 eV above E0
PASS
```
